# Compressing a Slater determinant into a matrix product state by local blocks: a program that tests the result

```python
# Fishman-White compression of a Slater determinant into a matrix product state.
# Result under test: blocks of B sites give bond dimension <= 2**(B-1) and
# infidelity 1-F <= (1/2) sum_k eps_k, provided the rounded occupations add up
# to the particle number (otherwise F = 0); eps_k = distance of the k-th extracted
# occupation from 0 or 1.  The entanglement eigenvalue g_B that controls eps_k
# is bounded by a rational approximation of the step function whose error
# depends on b/a, for a spectrum inside [-b,-a] and [a,b].
# Model: open chain, hopping t = 1 (energy unit), staggered potential +-m,
# half filling.  corr[i,j] = <a_i^dagger a_j> is a real projector.
import itertools
import numpy as np


def chain(n_sites, m):
    ham = np.diag(m * (-1.0) ** np.arange(n_sites))
    ham -= np.eye(n_sites, k=1) + np.eye(n_sites, k=-1)
    energies, orbitals = np.linalg.eigh(ham)
    occupied = orbitals[:, :n_sites // 2]
    return ham, energies, occupied, occupied @ occupied.T


def cut_singular_values(corr):
    n = len(corr)
    return {c: np.linalg.svd(corr[:c, c:], compute_uv=False)
            for c in range(1, n)}


def compress(corr, block_size, cuts):
    """Return gates, product occupations, eps, fidelity and step records."""
    n = len(corr)
    work = corr.copy()
    gates, records = [], []
    for k in range(n):
        end = min(k + block_size, n)
        vals, vecs = np.linalg.eigh(work[k:end, k:end])
        pick = np.argmin(np.minimum(abs(vals), abs(1 - vals)))
        vector = vecs[:, pick].copy()
        mixed = vals[pick] * (1 - vals[pick])
        size = end - k
        g_cut = 0.0
        if end < n and len(cuts[end]) >= size:
            g_cut = cuts[end][size - 1] ** 2
        feedback = np.linalg.norm(work[:k, k:end], 2) ** 2 if k else 0.0
        assert mixed <= g_cut + feedback + 1e-12
        records.append((mixed, g_cut, feedback))
        for i in range(end - 2, k - 1, -1):
            x, y = vector[i - k], vector[i - k + 1]
            r = np.hypot(x, y)
            c, s = (x / r, y / r) if r > 0 else (1.0, 0.0)
            q = np.array([[c, s], [-s, c]])
            vector[i - k] = r
            work[i:i + 2, :] = q @ work[i:i + 2, :]
            work[:, i:i + 2] = work[:, i:i + 2] @ q.T
            gates.append((i, q))
    n_k = np.diag(work)
    row_weight = np.sum(work ** 2, axis=1) - n_k ** 2
    assert np.allclose(row_weight, n_k * (1 - n_k), atol=1e-11)
    filled = n_k > 0.5
    eps = np.minimum(abs(n_k), abs(1 - n_k))
    if filled.sum() == round(np.trace(corr)):
        fidelity = np.linalg.det(work[np.ix_(filled, filled)])
        assert 1 - fidelity <= 0.5 * eps.sum() + 1e-11
    else:
        fidelity = 0.0
        assert eps.sum() >= 1 - 1e-10
    return gates, filled, eps, fidelity, records


def circuit_correlation(gates, filled):
    out = np.diag(filled.astype(float))
    for i, q in reversed(gates):
        out[i:i + 2, :] = q.T @ out[i:i + 2, :]
        out[:, i:i + 2] = out[:, i:i + 2] @ q
    return out


def move_centre(mps, centre, target):
    while centre < target:
        left, d, right = mps[centre].shape
        q, r = np.linalg.qr(mps[centre].reshape(left * d, right))
        mps[centre] = q.reshape(left, d, -1)
        mps[centre + 1] = np.tensordot(r, mps[centre + 1], 1)
        centre += 1
    while centre > target:
        left, d, right = mps[centre].shape
        q, r = np.linalg.qr(mps[centre].reshape(left, d * right).T)
        mps[centre] = q.T.reshape(-1, d, right)
        mps[centre - 1] = np.tensordot(mps[centre - 1], r.T, 1)
        centre -= 1
    return centre


def build_mps(gates, filled):
    mps = [np.array([0.0, 1.0] if f else [1.0, 0.0]).reshape(1, 2, 1)
           for f in filled]
    centre, largest = 0, 1
    for i, q in reversed(gates):
        centre = move_centre(mps, centre, i)
        u = q.T
        gate = np.eye(4)  # basis 00, 01, 10, 11
        gate[2, 2], gate[1, 2] = u[0, 0], u[1, 0]
        gate[2, 1], gate[1, 1] = u[0, 1], u[1, 1]
        pair = np.tensordot(mps[i], mps[i + 1], 1)
        pair = np.einsum('abcd,lcdr->labr', gate.reshape(2, 2, 2, 2), pair)
        left, _, _, right = pair.shape
        a, s, b = np.linalg.svd(pair.reshape(2 * left, 2 * right),
                                full_matrices=False)
        keep = s > 1e-12
        mps[i] = a[:, keep].reshape(left, 2, -1)
        mps[i + 1] = (s[keep, None] * b[keep]).reshape(-1, 2, right)
        centre = i + 1
        largest = max(largest, int(keep.sum()))
    return mps, centre, largest


def entropy(probabilities):
    p = probabilities[probabilities > 1e-15]
    return -np.sum(p * np.log(p))


def fermion_entropy(corr_block):
    nu = np.clip(np.linalg.eigvalsh(corr_block), 0, 1)
    return entropy(nu) + entropy(1 - nu)


def step_nodes(a, b, n_poles):
    """Geometric nodes, eta on a grid, and the analytic bound on eta."""
    length = np.log(b / a)
    d = np.linspace(0.2, 5, 481)
    h = (length + 2 * d) / (n_poles + 1)
    log_eta = (np.log(2) - 2 * np.log1p(-np.exp(-2 * np.pi ** 2 / h))
               - np.pi ** 2 / (2 * h)
               + 2 * np.exp(-d) * (1 + np.exp(-length))
               / ((1 - np.exp(-h)) * (1 - np.exp(-2 * d))))
    best = np.argmin(log_eta)
    j = np.arange(1, n_poles + 1)
    nodes = np.sqrt(a * b) * np.exp((j - (n_poles + 1) / 2) * h[best])
    x = np.geomspace(a, b, 4001)[:, None]
    eta = np.max(np.prod(abs(x - nodes) / (x + nodes), axis=1))
    return nodes, eta, np.exp(log_eta[best])


def squared_error(eta):
    return (eta / (1 - eta)) ** 2 if eta < 1 else np.inf


# Small chain: the MPS against every amplitude of the determinant.
n_small, b_small = 12, 4
_, _, occ_small, corr_small = chain(n_small, 0.3)
gates, filled, eps, fid_small, _ = compress(
    corr_small, b_small, cut_singular_values(corr_small))
mps, _, chi_small = build_mps(gates, filled)
vector = np.ones((1, 1))
for tensor in mps:
    vector = np.tensordot(vector, tensor, 1).reshape(-1, tensor.shape[2])
vector = vector[:, 0]
exact = np.zeros(2 ** n_small)
for sites in itertools.combinations(range(n_small), n_small // 2):
    index = sum(1 << (n_small - 1 - s) for s in sites)
    exact[index] = np.linalg.det(occ_small[list(sites), :])
overlap2 = float(exact @ vector) ** 2
assert abs(exact @ exact - 1) < 1e-10 and abs(vector @ vector - 1) < 1e-10
assert abs(overlap2 - fid_small) < 1e-10
assert chi_small <= 2 ** (b_small - 1)
print(f"small chain: N = {n_small} sites, m = 0.3 t, B = {b_small}")
print(f"  1-F from all amplitudes = {1 - overlap2:.6e}")
print(f"  1-F from determinant    = {1 - fid_small:.6e}")
print(f"  half sum of eps = {eps.sum() / 2:.6e}, largest bond = {chi_small}")

# Main chain.
n_main, m_main = 100, 0.3
ham, energies, _, corr = chain(n_main, m_main)
a, b = np.min(abs(energies)), np.max(abs(energies))
assert a >= m_main - 1e-12 and b <= np.sqrt(m_main ** 2 + 4) + 1e-12
cuts = cut_singular_values(corr)
half = n_main // 2
print(f"main chain: N = {n_main} sites, m = {m_main} t, {half} particles")
print(f"  a = {a:.5f} t, b = {b:.5f} t, gap 2a = {2 * a:.5f} t")
print(f"  ln(b/a) = {np.log(b / a):.4f}")

# Off-diagonal rank and accuracy of the rational step function.
n_poles = 5
nodes, eta, eta_bound = step_nodes(a, b, n_poles)
identity = np.eye(n_main)
plus, minus = identity.copy(), identity.copy()
for p in nodes:
    plus = plus @ (-ham + p * identity)
    minus = minus @ (-ham - p * identity)
step = np.linalg.solve(plus + minus, plus)
sv_step = np.linalg.svd(step[:half, half:], compute_uv=False)
step_error = np.linalg.norm(step - corr, 2)
assert sv_step[n_poles] < 1e-9 < 1e-6 < sv_step[n_poles - 1]
assert step_error <= 1.001 * eta / (1 - eta)
print(f"rational step, {n_poles} poles: operator error = {step_error:.4e}")
print(f"  eta = {eta:.4e}, analytic bound on eta = {eta_bound:.4e}")
print(f"  singular values {n_poles}, {n_poles + 1} across the middle: "
      f"{sv_step[n_poles - 1]:.2e}, {sv_step[n_poles]:.1e}")

# Schmidt weights of the exact determinant (14 most mixed modes): a lower
# bound on the error of every state with a given Schmidt rank.
nu = np.clip(np.linalg.eigvalsh(corr[:half, :half]), 0, 1)
nu = nu[np.argsort(-nu * (1 - nu))[:14]]
weights = np.ones(1)
for x in nu:
    weights = np.kron(weights, [x, 1 - x])
weights = np.sort(weights)[::-1]

print("errors against block size (dimensionless); g_B at middle cut")
print(" B  2^(B-1)  sum(eps)/2   1-F        rank limit  g_B       g bound")
saved = None
for size in range(2, 10):
    result = compress(corr, size, cuts)
    gates, filled, eps, fidelity, records = result
    limit = max(0.0, 1 - weights[:2 ** (size - 1)].sum())
    assert 1 - fidelity >= limit - 1e-10
    _, eta, eta_bound = step_nodes(a, b, size - 1)
    assert eta <= eta_bound * (1 + 1e-10)
    bound = squared_error(eta)
    for c in cuts:
        if len(cuts[c]) >= size:
            assert cuts[c][size - 1] ** 2 <= 1.002 * bound + 1e-14
    print(f"{size:2d} {2 ** (size - 1):6d}   {eps.sum() / 2:.3e}   "
          f"{1 - fidelity:.3e}  {limit:.3e}   "
          f"{cuts[half][size - 1] ** 2:.2e}  {bound:.2e}")
    if size == 6:
        saved = result

# The actual MPS of the main chain.
gates, filled, eps, fidelity, records = saved
rebuilt = circuit_correlation(gates, filled)
for c in range(1, n_main):
    spectrum = np.linalg.eigvalsh(rebuilt[:c, :c])
    assert np.sum(spectrum * (1 - spectrum) > 1e-12) <= 5
mps, centre, largest = build_mps(gates, filled)
assert largest <= 2 ** 5
centre = move_centre(mps, centre, half - 1)
left, d, right = mps[centre].shape
schmidt = np.linalg.svd(mps[centre].reshape(left * d, right),
                        compute_uv=False) ** 2
entropy_mps = entropy(schmidt)
assert abs(schmidt.sum() - 1) < 1e-9
assert abs(entropy_mps - fermion_entropy(rebuilt[:half, :half])) < 1e-8
tails = 1 - np.cumsum(schmidt)
chi_cut = int(np.argmax(tails <= 1e-8)) + 1
energy_error = np.sum(ham * rebuilt) - energies[:half].sum()
assert energy_error > -1e-10
worst = max(records, key=lambda r: r[0])
print(f"MPS at B = 6: {len(gates)} gates, largest bond = {largest}")
print(f"  middle entropy: MPS {entropy_mps:.7f} nat, "
      f"determinant {fermion_entropy(corr[:half, :half]):.7f} nat")
print(f"  bond for discarded weight 1e-8 at middle = {chi_cut}")
print(f"  energy error of the MPS = {energy_error:.4e} t")
print(f"  worst step: eps(1-eps) = {worst[0]:.3e}, g_B = {worst[1]:.3e}, "
      f"feedback = {worst[2]:.3e}")

# Block size needed for a fixed error, against gap and length.
target = 1e-6
print("smallest B with 1-F <= 1e-6; estimates: (N/2) g_B <= 1e-6 with")
print("g_B computed at the middle cut, or replaced by its analytic bound")
print("  N    m/t   ln(b/a)  B needed  B from g_B  B from bound")
needed = {}
for n, m in [(100, 1.0), (100, 0.3), (100, 0.1), (100, 0.0),
             (50, 0.3), (200, 0.3), (50, 0.0), (200, 0.0)]:
    _, levels, _, corr_n = chain(n, m)
    lo, hi = np.min(abs(levels)), np.max(abs(levels))
    cuts_n = cut_singular_values(corr_n)
    for size in range(2, 17):
        if 1 - compress(corr_n, size, cuts_n)[3] <= target:
            needed[n, m] = size
            break
    from_g = next(s for s in range(2, 25)
                  if n / 2 * cuts_n[n // 2][s - 1] ** 2 <= target)
    from_bound = next(s for s in range(2, 80) if n / 2 * squared_error(
        step_nodes(lo, hi, s - 1)[2]) <= target)
    assert from_g <= from_bound
    print(f"{n:4d}  {m:4.1f}   {np.log(hi / lo):.3f}   {needed[n, m]:5d}"
          f"     {from_g:5d}       {from_bound:5d}")
assert needed[100, 1.0] < needed[100, 0.1] <= needed[100, 0.0]
print("checks complete")
```

Output:

```
small chain: N = 12 sites, m = 0.3 t, B = 4
  1-F from all amplitudes = 9.293823e-05
  1-F from determinant    = 9.293823e-05
  half sum of eps = 9.294095e-05, largest bond = 8
main chain: N = 100 sites, m = 0.3 t, 50 particles
  a = 0.30161 t, b = 2.02142 t, gap 2a = 0.60322 t
  ln(b/a) = 1.9024
rational step, 5 poles: operator error = 5.4117e-03
  eta = 5.3826e-03, analytic bound on eta = 7.6521e-03
  singular values 5, 6 across the middle: 1.40e-03, 1.1e-17
errors against block size (dimensionless); g_B at middle cut
 B  2^(B-1)  sum(eps)/2   1-F        rank limit  g_B       g bound
 2      2   8.721e-01   5.881e-01  1.155e-02   1.09e-02  6.31e-01
 3      4   4.240e-02   4.155e-02  5.806e-04   5.51e-04  1.39e-02
 4      8   2.023e-03   2.021e-03  7.808e-06   2.75e-05  1.33e-03
 5     16   9.582e-05   9.582e-05  3.526e-08   1.37e-06  1.86e-04
 6     32   4.514e-06   4.514e-06  7.436e-11   6.80e-08  2.93e-05
 7     64   2.116e-07   2.116e-07  4.541e-14   3.38e-09  2.24e-06
 8    128   9.864e-09   9.864e-09  4.441e-16   1.68e-10  1.39e-07
 9    256   4.572e-10   4.572e-10  4.441e-16   8.35e-12  2.11e-08
MPS at B = 6: 485 gates, largest bond = 32
  middle entropy: MPS 0.5404139 nat, determinant 0.5404194 nat
  bond for discarded weight 1e-8 at middle = 16
  energy error of the MPS = 9.0720e-06 t
  worst step: eps(1-eps) = 1.636e-07, g_B = 0.000e+00, feedback = 1.636e-07
smallest B with 1-F <= 1e-6; estimates: (N/2) g_B <= 1e-6 with
g_B computed at the middle cut, or replaced by its analytic bound
  N    m/t   ln(b/a)  B needed  B from g_B  B from bound
 100   1.0   0.804       5         5           8
 100   0.3   1.902       7         7          10
 100   0.1   2.950       9         9          13
 100   0.0   4.163      10         9          16
  50   0.3   1.886       7         7          10
 200   0.3   1.907       7         7          11
  50   0.0   3.479       8         8          14
 200   0.0   4.852      11        11          18
checks complete
```
